# Why total external reflection of X-rays is not perfectly lossless: test program

```python
"""
Result under test: a mirror of index n = 1 - delta + i*beta, far below its
critical angle theta_c = sqrt(2*delta), reflects R with
    1 - R = 2*beta*theta/(delta*theta_c) = 2*eta*x,
where theta is the grazing angle, x = theta/theta_c, eta = beta/delta << 1.
The reference is a direct numerical integration of the wave equation
    psi'' + k^2 (sin(theta)^2 + chi(z)) psi = 0,  chi = n^2 - 1,
with z the depth in nm and k the vacuum wavenumber in 1/nm.
"""
import math
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp

mp.mp.dps = 30


def susceptibility(delta, beta):
    return (1 - delta + 1j * beta) ** 2 - 1


def integrate_wave(k, theta, segments):
    """Integrate from deep inside (psi = 0) to the vacuum side.
    segments: (z_start, z_end, chi function), deepest first.
    Returns 1-R from the amplitudes, absorbed fraction, surface intensity."""
    s = math.sin(theta)
    state = np.array([0, 1, 0], dtype=complex)
    for z_start, z_end, chi in segments:
        def rhs(z, y, chi=chi):
            c = chi(z)
            return np.array([y[1], -k**2 * (s**2 + c) * y[0],
                             c.imag * abs(y[0])**2], dtype=complex)
        sol = solve_ivp(rhs, (z_start, z_end), state, method="DOP853",
                        rtol=1e-11, atol=1e-12, max_step=1.0)
        assert sol.success
        state = sol.y[:, -1]
    psi, slope, integral = state
    incident = (psi + slope / (1j * k * s)) / 2
    reflected = (psi - slope / (1j * k * s)) / 2
    deficit = 1 - abs(reflected / incident)**2
    absorbed = -k * integral.real / (s * abs(incident)**2)
    # energy balance must hold for every profile
    assert abs(deficit - absorbed) < 1e-8 + 1e-6 * abs(deficit)
    return deficit, absorbed, abs(psi / incident)**2


def scaled_deficit(x, eta):
    """1-R from the small-angle Fresnel amplitude in units of theta_c."""
    q = np.sqrt(complex(x**2 - 1, eta))
    return 1 - abs((x - q) / (x + q))**2


def full_fresnel_deficit(theta, delta, beta, polarization):
    """1-R without small-angle approximations, high precision."""
    n2 = mp.mpc(1 - mp.mpf(delta), beta)**2
    s = mp.sin(theta)
    q = mp.sqrt(n2 - mp.cos(theta)**2)
    front = s if polarization == "s" else n2 * s
    return float(1 - abs((front - q) / (front + q))**2)


# ---- example: silicon-like mirror, rough typical optical constants ----
energy_keV = 8.0
delta, beta = 7.5e-6, 1.75e-7
theta = 1.0e-3
k = energy_keV * 1e3 * const.e / (const.hbar * const.c) * 1e-9
theta_c = math.sqrt(2 * delta)
x, eta = theta / theta_c, beta / delta
linear = 2 * beta * theta / (delta * theta_c)
root_form = linear / math.sqrt(1 - x**2)
corrected = linear * (1 - eta * x + x**2 / 2 - 5 * eta**2 / 8)
deep = 14 / (k * theta_c)
chi_bulk = susceptibility(delta, beta)
bulk = [(deep, 0.0, lambda z: chi_bulk)]
numeric, absorbed, surface = integrate_wave(k, theta, bulk)

# wave equation against the derived laws
assert abs(numeric / corrected - 1) < 4e-3      # next terms are about x^4
assert abs(numeric / full_fresnel_deficit(theta, delta, beta, "s") - 1) < 1e-6
small_theta = 5e-5
small_numeric = integrate_wave(k, small_theta, bulk)[0]
small_linear = 2 * beta * small_theta / (delta * theta_c)
assert abs(small_numeric / small_linear - 1) < 1e-3

# control: without absorption the reflection is total
chi_lossless = susceptibility(delta, 0.0)
lossless = integrate_wave(k, theta, [(deep, 0.0, lambda z: chi_lossless)])[0]
assert abs(lossless) < 1e-8

# relative remainder after the listed corrections is of fourth order
def remainder(scale):
    series = 1 - scale**2 + scale**2 / 2 - 5 * scale**2 / 8
    return scaled_deficit(scale, scale) / (2 * scale**2) - series
remainder_ratio = remainder(0.1) / remainder(0.05)
assert 15 < remainder_ratio < 17

# square-root form for very weak absorption at any angle below the edge
for xt in (0.1, 0.3, 0.5, 0.7, 0.9):
    target = 2e-6 * xt / math.sqrt(1 - xt**2)
    assert abs(scaled_deficit(xt, 1e-6) / target - 1) < 1e-5

# factors: surface intensity, evanescent depth, absorption coefficient
depth_nm = 1 / (2 * k * theta_c)
mu_per_nm = 2 * k * beta
path_nm = 4 * x**2 * depth_nm / theta
assert abs(surface / (4 * x**2) - 1) < 0.02     # correction of order eta*x
assert abs(mu_per_nm * path_nm / numeric - 1) < 0.04   # x^2/2 is neglected

# many bounces with a fixed total turn
turn = 20e-3
turn_law = math.exp(-eta * turn / theta_c)
turn_results = []
for angle in (0.5e-3, 1.0e-3):
    bounces = round(turn / (2 * angle))
    reflectivity = 1 - integrate_wave(k, angle, bulk)[0]
    transmitted = reflectivity**bounces
    expected_ratio = 1 + (angle / theta_c)**2 / 2
    log_ratio = math.log(transmitted) / math.log(turn_law)
    assert abs(log_ratio - expected_ratio) < 3e-3
    turn_results.append((angle, bounces, transmitted))

# ---- effects that the ideal mirror leaves out ----
def with_film(thickness, film_delta, film_beta):
    chi_film = susceptibility(film_delta, film_beta)
    return integrate_wave(k, theta, [
        (deep + thickness, thickness, lambda z: chi_bulk),
        (thickness, 0.0, lambda z: chi_film)])[0]

oxide_nm, oxide_delta, oxide_beta = 2.0, 7.1e-6, 9.0e-8
carbon_nm, carbon_delta, carbon_beta = 1.0, 4.0e-6, 6.0e-9
oxide = with_film(oxide_nm, oxide_delta, oxide_beta)
carbon = with_film(carbon_nm, carbon_delta, carbon_beta)

sigma = 0.3
def chi_graded(z):
    return chi_bulk * 0.5 * (1 + math.erf(z / (math.sqrt(2) * sigma)))
graded = integrate_wave(k, theta, [
    (deep, 6 * sigma, lambda z: chi_bulk),
    (6 * sigma, -6 * sigma, chi_graded)])[0]

# long-wavelength roughness: average the phase of the reflected wave
nodes, weights = np.polynomial.hermite.hermgauss(40)
heights = math.sqrt(2) * sigma * nodes
mean_phase = np.sum(weights * np.exp(2j * k * theta * heights))
mean_phase /= math.sqrt(math.pi)
rough_loss = 1 - abs(mean_phase)**2
assert abs(rough_loss / (2 * k * theta * sigma)**2 - 1) < 1e-3

# free-electron estimates from a rough silicon density
density_g_cm3, atomic_number, molar_mass = 2.33, 14, 28.09
electrons_m3 = density_g_cm3 * 1e6 / molar_mass * const.N_A * atomic_number
r_e = const.physical_constants["classical electron radius"][0]
sigma_T = const.physical_constants["Thomson cross section"][0]
delta_free = 2 * math.pi * r_e * electrons_m3 / (k * 1e9)**2
assert abs(delta_free / delta - 1) < 0.05
incoherent_share = electrons_m3 * sigma_T / (mu_per_nm * 1e9)

s_deficit = full_fresnel_deficit(theta, delta, beta, "s")
p_deficit = full_fresnel_deficit(theta, delta, beta, "p")
polarization_change = p_deficit / s_deficit - 1
assert abs(polarization_change) < 1e-4

mirror_mm, beam_rms_mm = 100.0, 0.02
half_aperture_mm = mirror_mm * math.sin(theta) / 2
spill = math.erfc(half_aperture_mm / (math.sqrt(2) * beam_rms_mm))

print(f"photon energy                    {energy_keV:.1f} keV")
print(f"vacuum wavenumber k              {k:.3f} 1/nm")
print(f"wavelength                       {2*math.pi/k:.5f} nm")
print(f"delta (rough)                    {delta:.2e}")
print(f"beta (rough)                     {beta:.2e}")
print(f"delta, free-electron estimate    {delta_free:.3e}")
print(f"eta = beta/delta                 {eta:.5f}")
print(f"critical angle                   {theta_c*1e3:.4f} mrad")
print(f"grazing angle                    {theta*1e3:.3f} mrad")
print(f"x = theta/theta_c                {x:.5f}")
print(f"deficit, linear law              {100*linear:.4f} %")
print(f"deficit, square-root form        {100*root_form:.4f} %")
print(f"deficit, with corrections        {100*corrected:.4f} %")
print(f"deficit, wave equation           {100*numeric:.4f} %")
print(f"absorbed fraction, integral      {100*absorbed:.4f} %")
print(f"reflectivity, wave equation      {1-numeric:.6f}")
print(f"relative term -eta*x             {-100*eta*x:.3f} %")
print(f"relative term x^2/2              {50*x**2:.3f} %")
print(f"relative term -5 eta^2/8         {-62.5*eta**2:.4f} %")
print(f"deficit with beta=0 below 1e-8   {abs(lossless) < 1e-8}")
print(f"remainder ratio on halving       {remainder_ratio:.2f}")
print(f"surface intensity, numeric       {surface:.5f}")
print(f"surface intensity, 4x^2          {4*x**2:.5f}")
print(f"evanescent intensity depth       {depth_nm:.3f} nm")
print(f"absorption length 1/mu           {1e-3/mu_per_nm:.2f} um")
print(f"effective path 4x^2*depth/theta  {path_nm:.1f} nm")
print("x: deficit exact / linear / square-root, in %")
for xt in (0.1, 0.5, 0.8, 0.95):
    lin = 2 * eta * xt
    print(f"  {xt:.2f}: {100*scaled_deficit(xt, eta):.3f} / {100*lin:.3f}"
          f" / {100*lin/math.sqrt(1-xt**2):.3f}")
print(f"  1.00: {100*scaled_deficit(1.0, eta):.3f} / {200*eta:.3f} / diverges")
print(f"total turn                       {turn*1e3:.1f} mrad")
print(f"transmission, exponential law    {turn_law:.4f}")
for angle, bounces, transmitted in turn_results:
    print(f"  {bounces} bounces at {angle*1e3:.1f} mrad: {transmitted:.4f}")
print(f"oxide: {oxide_nm:.1f} nm, delta {oxide_delta:.1e}, beta {oxide_beta:.1e}")
print(f"  deficit {100*oxide:.4f} %, change {100*(oxide/numeric-1):+.1f} %")
print(f"carbon: {carbon_nm:.1f} nm, delta {carbon_delta:.1e}, beta {carbon_beta:.1e}")
print(f"  deficit {100*carbon:.4f} %, change {100*(carbon/numeric-1):+.1f} %")
print(f"graded interface, rms width      {sigma:.1f} nm")
print(f"  deficit {100*graded:.4f} %, change {100*(graded/numeric-1):+.2f} %")
print(f"long-wave roughness, rms         {sigma:.1f} nm")
print(f"  specular loss by scattering    {100*rough_loss:.4f} %")
print(f"  relative to the deficit        {100*rough_loss/numeric:.1f} %")
print(f"incoherent/absorption, at most   {100*incoherent_share:.2f} %")
print(f"p against s deficit, relative    {polarization_change:.1e}")
print(f"mirror length, beam rms height   {mirror_mm:.0f} mm, {beam_rms_mm:.2f} mm")
print(f"beam spilled past the mirror     {100*spill:.2f} %")
print("success")
```

Running it gives:

```
photon energy                    8.0 keV
vacuum wavenumber k              40.542 1/nm
wavelength                       0.15498 nm
delta (rough)                    7.50e-06
beta (rough)                     1.75e-07
delta, free-electron estimate    7.533e-06
eta = beta/delta                 0.02333
critical angle                   3.8730 mrad
grazing angle                    1.000 mrad
x = theta/theta_c                0.25820
deficit, linear law              1.2049 %
deficit, square-root form        1.2472 %
deficit, with corrections        1.2374 %
deficit, wave equation           1.2390 %
absorbed fraction, integral      1.2390 %
reflectivity, wave equation      0.987610
relative term -eta*x             -0.602 %
relative term x^2/2              3.333 %
relative term -5 eta^2/8         -0.0340 %
deficit with beta=0 below 1e-8   True
remainder ratio on halving       15.88
surface intensity, numeric       0.26494
surface intensity, 4x^2          0.26667
evanescent intensity depth       3.184 nm
absorption length 1/mu           70.47 um
effective path 4x^2*depth/theta  849.2 nm
x: deficit exact / linear / square-root, in %
  0.10: 0.468 / 0.467 / 0.469
  0.50: 2.657 / 2.333 / 2.694
  0.80: 6.027 / 3.733 / 6.222
  0.95: 13.137 / 4.433 / 14.198
  1.00: 34.861 / 4.667 / diverges
total turn                       20.0 mrad
transmission, exponential law    0.8865
  20 bounces at 0.5 mrad: 0.8856
  10 bounces at 1.0 mrad: 0.8828
oxide: 2.0 nm, delta 7.1e-06, beta 9.0e-08
  deficit 0.9942 %, change -19.8 %
carbon: 1.0 nm, delta 4.0e-06, beta 6.0e-09
  deficit 1.0623 %, change -14.3 %
graded interface, rms width      0.3 nm
  deficit 1.2417 %, change +0.21 %
long-wave roughness, rms         0.3 nm
  specular loss by scattering    0.0592 %
  relative to the deficit        4.8 %
incoherent/absorption, at most   0.33 %
p against s deficit, relative    1.5e-05
mirror length, beam rms height   100 mm, 0.02 mm
beam spilled past the mirror     1.24 %
success
```
